**Direct Rashba coupling of holes in a cylindrical Ge core**

The program tests $\alpha=2eE\,|\sum_n U_nC_n/\Delta_n|$ for the lowest hole doublet. Here $\Delta_n$ are valence subband spacings, $U_n$ matrix elements of $x$, and $C_n$ those of the part of the Luttinger Hamiltonian linear in $k_z$. It asserts that Bessel closed forms for the unstrained wire agree with diagonalization in a polynomial basis, and that the perturbation sum agrees with diagonalization in a weak field. It also asserts the $R^2$ scaling without strain, the two-level law at the field where $2eEU=\Delta$, and the splitting $2\alpha k_z$ at finite $k_z$. In a six-band model the coupling must vanish at zero split-off energy and reach the four-band value when that energy is large. In an eight-band model with fixed hole masses, the gap-dependent remainder must halve when the gap doubles from 9 to 18 eV. For $R=10$ nm, a strain splitting of 50 meV and a core field of 0.01 MV/cm, the output gives $\alpha=13.9$ meV nm with four bands and 11.9 meV nm with eight. Material inputs are rough typical values.

## Program and output

```python
"""Direct Rashba coupling of holes in a cylindrical Ge core (hard wall, radius R).

Result under test: in a weak transverse field E the lowest hole doublet splits as
+-alpha*kz with alpha = 2 e E |sum_n U_n C_n / Delta_n|, where Delta_n are SUBBAND
spacings, C_n the matrix elements of the part of the Luttinger Hamiltonian linear
in kz, and U_n those of x. The band gap is not a denominator of this term.
Hole energies are positive. Energies in meV, lengths in nm, eE in meV/nm.
g1, g2, g3, gs: Luttinger parameters (gs spherical); s: heavy-light strain splitting;
slope = alpha/(eE) in nm^2. All material inputs are rough typical values.
"""
import numpy as np
from scipy import constants as pc, special as sp
from scipy.linalg import eigh
from scipy.optimize import brentq

HB = pc.hbar**2 / (2 * pc.m_e) / pc.e * 1e21      # hbar^2/(2 m0) in meV nm^2
g1, g2, g3 = 13.0, 4.25, 5.5
gs = (2 * g2 + 3 * g3) / 5
R, strain = 10.0, 50.0
split_off, gap, Ep = 300.0, 900.0, 26000.0        # gap: direct gap at Gamma
indirect_gap, offset, breakdown = 660.0, 500.0, 0.1   # meV, meV, MV/cm
field_MV = 0.01
MV = 100.0                                        # 1 MV/cm = 100 mV/nm
eE = field_MV * MV
temperature = 4.0

# ---------- polynomial bases on the unit disc ----------
nodes, weights = np.polynomial.legendre.leggauss(60)
rho = (nodes + 1) / 2
w = weights / 2 * rho
LMAX, NRAD = 5, 7


def radial(L, n, wall):
    """Normalized radial function and derivative; wall=True vanishes at rho=1."""
    l, a, t = abs(L), (2 if wall else 0), 2 * rho**2 - 1
    p = sp.eval_jacobi(n, a, l, t)
    dp = 0 * t
    if n > 0:
        dp = 4 * rho * (n + a + l + 1) / 2 * sp.eval_jacobi(n - 1, a + 1, l + 1, t)
    env = 1 - rho**2 if wall else np.ones_like(rho)
    denv = -2 * rho if wall else 0 * rho
    f = env * rho**l * p
    df = denv * rho**l * p + env * (l * rho**(l - 1.0) * p + rho**l * dp)
    norm = np.sqrt(np.sum(w * f * f))
    return f / norm, df / norm


wall_states = [(L, n) for L in range(-LMAX, LMAX + 1) for n in range(NRAD)]
free_states = [(L, n) for L in range(-LMAX - 1, LMAX + 2) for n in range(NRAD + 1)]
wall_f = [radial(L, n, True) for L, n in wall_states]
free_f = [radial(L, n, False)[0] for L, n in free_states]
ND, NF = len(wall_states), len(free_states)
O = np.zeros((NF, ND), complex)
Kp, Km = O.copy(), O.copy()
XF = np.zeros((NF, NF), complex)
for i, (L, _) in enumerate(free_states):
    for j, (M, _) in enumerate(wall_states):
        f, df = wall_f[j]
        if L == M:
            O[i, j] = np.sum(w * free_f[i] * f)
        elif L == M + 1:
            Kp[i, j] = -1j * np.sum(w * free_f[i] * (df - M * f / rho))
        elif L == M - 1:
            Km[i, j] = -1j * np.sum(w * free_f[i] * (df + M * f / rho))
    for j, (M, _) in enumerate(free_states):
        if abs(L - M) == 1:
            XF[i, j] = np.sum(w * free_f[i] * rho * free_f[j]) / 2
K = [(Kp + Km) / 2, (Kp - Km) / 2j]               # kx, ky: wall basis -> free basis
k1 = [O.conj().T @ q for q in K]                  # kx, ky inside the wall basis
XD = O.conj().T @ XF @ O
assert np.allclose(O.conj().T @ O, np.eye(ND), atol=1e-9)
assert all(np.allclose(q, q.conj().T, atol=1e-8) for q in k1)
assert np.allclose(K[0].conj().T @ K[1], K[1].conj().T @ K[0], atol=1e-7)
# field part left by the eliminated conduction band: kx x ky - ky x kx = -i ky
anti = K[0].conj().T @ XF @ K[1] - K[1].conj().T @ XF @ K[0]
assert np.allclose(anti, -1j * k1[1], atol=1e-7)

# ---------- spin matrices ----------
m = np.array([1.5, 0.5, -0.5, -1.5])
Jp = np.diag(np.sqrt(3.75 - m[1:] * (m[1:] + 1)), 1).astype(complex)
J = [(Jp + Jp.T) / 2, (Jp - Jp.T) / 2j, np.diag(m).astype(complex)]
sigma = [np.array([[0, 1], [1, 0]], complex), np.array([[0, -1j], [1j, 0]]),
         np.diag([1, -1]).astype(complex)]
eps = np.zeros((3, 3, 3))
for a, b, c in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    eps[a, b, c], eps[a, c, b] = 1, -1
I1 = [np.kron(-1j * eps[a], np.eye(2)) for a in range(3)]
SO = sum(np.kron(-1j * eps[a], sigma[a]) for a in range(3))
P32 = (SO + 2 * np.eye(6)) / 3                    # projector on J = 3/2
for a in range(3):
    total = I1[a] + np.kron(np.eye(3), sigma[a]) / 2
    assert np.allclose(P32 @ I1[a] @ P32, 2 / 3 * P32 @ total @ P32)


# ---------- Hamiltonians: H0 + kz H1 + kz^2 H2 - eE X ----------
def assemble(G, S, radius):
    d = len(S)
    H0 = np.kron(np.eye(ND), S).astype(complex)
    H1 = np.zeros_like(H0)
    for i in range(2):
        H1 += HB / radius * np.kron(k1[i], G[i][2] + G[2][i])
        for j in range(2):
            H0 += HB / radius**2 * np.kron(K[i].conj().T @ K[j], G[i][j])
    H2 = HB * np.kron(np.eye(ND), G[2][2])
    return H0, H1, H2, radius * np.kron(XD, np.eye(d))


def four_band(radius, s, c2=gs, c3=gs):
    G = [[-2 * c3 * J[i] @ J[j] for j in range(3)] for i in range(3)]
    for i in range(3):
        G[i][i] = G[i][i] + (g1 + 2.5 * c2) * np.eye(4) + 2 * (c3 - c2) * J[i] @ J[i]
    return assemble(G, s / 2 * (J[2] @ J[2] - 1.25 * np.eye(4)), radius)


def six_band(radius, s, so, c1=g1, cs=gs):
    G = [[-6 * cs * I1[i] @ I1[j] for j in range(3)] for i in range(3)]
    for i in range(3):
        G[i][i] = G[i][i] + (c1 + 4 * cs) * np.eye(6)
    S = so / 3 * (np.eye(6) - SO) + 1.5 * s * (I1[2] @ I1[2] - 2 / 3 * np.eye(6))
    return assemble(G, S, radius)


def eight_band(radius, s, so, Eg, ep):
    """Conduction band kept explicitly; total hole masses equal those of six_band."""
    H0, H1, _, X = six_band(radius, s, so, g1 - ep / (3 * Eg), gs - ep / (6 * Eg))
    P = np.sqrt(HB * ep)
    row = [np.kron(np.eye(3)[a:a + 1], np.eye(2)) for a in range(3)]
    C0 = P / radius * (np.kron(K[0], row[0]) + np.kron(K[1], row[1]))
    C1 = P * np.kron(O, row[2])
    n = 2 * NF
    zero = np.zeros((6 * ND, n))
    A0 = np.block([[H0, C0.conj().T], [C0, -Eg * np.eye(n)]])
    A1 = np.block([[H1, C1.conj().T], [C1, np.zeros((n, n))]])
    AX = np.block([[X, zero], [zero.T, radius * np.kron(XF, np.eye(2))]])
    return A0, A1, None, AX


def alpha(model, force, skip=0):
    """Coefficient of kz in the lowest hole doublet, by diagonalization in the field."""
    H0, H1, _, X = model
    _, v = eigh(H0 - force * X, subset_by_index=[skip, skip + 1])
    return np.linalg.eigvalsh(v.conj().T @ H1 @ v)[1]


L_of = np.repeat([L for L, _ in wall_states], 4)
F_of = L_of + np.tile(m, ND)


def sector(H0, F, odd):
    idx = np.where((abs(F_of - F) < 1e-9) & (L_of % 2 == odd))[0]
    e, v = eigh(H0[np.ix_(idx, idx)])
    V = np.zeros((len(F_of), len(idx)), complex)
    V[idx] = v
    return e, V


def subbands(radius, s):
    """Zero-field subbands: Delta, C, U, slope, share of first term, energies."""
    H0, H1, _, X = four_band(radius, s)
    eg, vg = sector(H0, 0.5, 0)
    _, vm = sector(H0, -0.5, 0)
    en, vn = sector(H0, 0.5, 1)
    lowest = eigh(H0, eigvals_only=True, subset_by_index=[0, 0])[0]
    assert abs(lowest - eg[0]) < 1e-6             # g is the ground doublet
    c = vn.conj().T @ H1 @ vg[:, 0]
    u = vm[:, 0].conj() @ X @ vn
    terms = 2 * u * c / (en - eg[0])
    tot = terms.sum()
    return (en[0] - eg[0], abs(c[0]), abs(u[0]), abs(tot),
            (terms[0] / tot).real, eg[0], en[0])


# ---------- unstrained wire: Bessel closed forms against diagonalization ----------
D0, C0, U0, slope0, share0, Eg0, Ee0 = subbands(R, 0.0)
q = np.sqrt((g1 - 2 * gs) / (g1 + 2 * gs))
j11 = sp.jn_zeros(1, 1)[0]
x0 = brentq(lambda x: 3 * sp.jv(0, x) * sp.jv(2, q * x)
            + sp.jv(2, x) * sp.jv(0, q * x), 2.0, j11)
heavy = HB * (g1 - 2 * gs) / R**2
assert abs(heavy * x0**2 - Eg0) < 1e-4 and abs(heavy * j11**2 - Ee0) < 1e-4
B = -np.sqrt(3) * sp.jv(0, x0) / sp.jv(0, q * x0)
ga = np.sqrt(3) * sp.jv(0, x0 * rho) + B * sp.jv(0, q * x0 * rho)
gb = -sp.jv(2, x0 * rho) + np.sqrt(3) * B * sp.jv(2, q * x0 * rho)
ej = sp.jv(1, j11 * rho)
norm = np.sqrt(np.sum(w * (ga**2 + gb**2)) * 4 * np.sum(w * ej**2))
C_bessel = (2 * np.sqrt(3) * HB * gs / R * 4 * abs(B) * q * x0
            * np.sum(w * ej * sp.jv(1, q * x0 * rho)) / norm)
U_bessel = R / 2 * abs(np.sum(w * rho * ej * (np.sqrt(3) * ga + gb))) / norm
assert abs(C_bessel / C0 - 1) < 1e-3 and abs(U_bessel / U0 - 1) < 1e-3
free_wire = four_band(R, 0.0)
assert abs(alpha(free_wire, 1e-3) / 1e-3 / slope0 - 1) < 2e-3
big = alpha(four_band(2 * R, 0.0), 1e-4) / 1e-4
assert abs(big / slope0 / 4 - 1) < 5e-3           # slope grows as R^2
half = D0 / (2 * U0)                              # field where 2 eE U = Delta
alpha_half = alpha(free_wire, half)
# two-level law; the tolerance covers the higher subbands it leaves out
assert abs(alpha_half / (C0 / np.sqrt(2)) - 1) < 0.10

# ---------- strained wire: the worked example ----------
D, C, U, slope, share, Eg_s, Ee_s = subbands(R, strain)
a = HB * j11**2 / R**2
Ee_formula = a * g1 - np.sqrt((a * gs + strain / 2)**2 + 3 * (a * gs)**2)
assert abs(Ee_formula - Ee_s) < 1e-4
wire = four_band(R, strain)
small = 0.01
assert abs(alpha(wire, small) / small / slope - 1) < 1e-3
scan = [(F, alpha(wire, F * MV)) for F in (0.001, 0.01, 0.03)]
a4 = alpha(wire, eE)
two_level = 2 * C * eE * U / np.sqrt(D**2 + (2 * eE * U)**2)
H0, H1, H2, X = wire
kz = 1e-3
pair = eigh(H0 + kz * H1 + kz**2 * H2 - eE * X, eigvals_only=True,
            subset_by_index=[0, 1])
assert abs((pair[1] - pair[0]) / (2 * a4 * kz) - 1) < 1e-2
h = 2e-3
e_h = eigh(H0 + h * H1 + h**2 * H2, eigvals_only=True, subset_by_index=[0, 0])[0]
inv_mass = (e_h - Eg_s) / (HB * h**2)
k_so = a4 / (2 * HB * inv_mass)

# ---------- spin-orbit strength and band gap as causes ----------
so_scan = [(so, alpha(six_band(R, strain, so), small) / small)
           for so in (0.0, 30.0, split_off, 3000.0, 1e6)]
assert so_scan[0][1] < 1e-5 * slope
assert abs(so_scan[-1][1] / slope - 1) < 1e-2
slope6 = so_scan[2][1]
gap_scan = []
for f in (1, 10, 20):                             # Ep/gap fixed: same hole masses
    s8 = alpha(eight_band(R, strain, split_off, f * gap, f * Ep), small, 2 * NF) / small
    gap_scan.append((f, s8, HB * f * Ep / (3 * (f * gap)**2)))
rest = [s8 - slope6 for _, s8, _ in gap_scan]
assert abs(rest[1] / rest[2] - 2) < 0.2           # gap-dependent part falls as 1/gap
assert abs(gap_scan[0][1] / gap_scan[2][1] - 1) < 0.3
a6 = alpha(six_band(R, strain, split_off), eE)
a8 = alpha(eight_band(R, strain, split_off, gap, Ep), eE, 2 * NF)

# ---------- other neglected effects ----------
slope_cubic = alpha(four_band(R, strain, g2, g3), small) / small
slope6_free = alpha(six_band(R, 0.0, split_off), 1e-3) / 1e-3
leak = np.sqrt(HB * (g1 - gs) / offset)
slope_leak = subbands(R + leak, strain)[3]
kT = pc.k * temperature / pc.e * 1e3

print(f"inputs: gamma1 {g1}, gamma2 {g2}, gamma3 {g3}, gamma_s {gs:.2f}")
print(f"inputs: R {R} nm, strain splitting {strain} meV, field {field_MV} MV/cm")
print(f"inputs: split-off {split_off} meV, direct gap {gap} meV, Ep {Ep/1e3} eV")
print(f"hbar^2/(2 m0) = {HB:.3f} meV nm^2; force eE = {eE:.2f} meV/nm")
print("-- no strain, four bands --")
print(f"roots: g x = {x0:.4f}, e x = {j11:.4f}; q = {q:.4f}")
print(f"E_g = {Eg0:.3f} meV, E_e = {Ee0:.3f} meV, Delta = {D0:.4f} meV")
print(f"C = {C0:.2f} meV nm (Bessel {C_bessel:.2f}), U = {U0:.3f} nm (Bessel {U_bessel:.3f})")
print(f"in units: Delta {D0*R**2/(2*HB):.3f} hbar^2/(m0 R^2), "
      f"C {C0*R/(2*HB):.3f} hbar^2/(m0 R), U {U0/R:.4f} R")
print(f"slope alpha/(eE) = {slope0:.1f} nm^2 = {slope0/R**2:.3f} R^2; first-term share {share0:.4f}")
print(f"slope ratio for doubled R = {big/slope0:.3f}")
print(f"field where 2eEU = Delta: {half/MV:.5f} MV/cm")
print(f"alpha there: {alpha_half:.2f} meV nm; two-level law {C0/np.sqrt(2):.2f} meV nm")
print(f"slope with split-off band, no strain = {slope6_free:.2f} nm^2")
print("-- strained example, four bands --")
print(f"E_g = {Eg_s:.3f} meV, E_e = {Ee_s:.3f} meV, Delta = {D:.3f} meV")
print(f"C = {C:.2f} meV nm, U = {U:.3f} nm, first-term share {share:.4f}")
print(f"2CU/Delta = {2*C*U/D:.3f} nm^2; full slope = {slope:.3f} nm^2")
for F, al in scan:
    print(f"field {F} MV/cm: alpha {al:.3f}, linear law {slope*F*MV:.3f} meV nm")
print(f"two-level saturating law at the example field: {two_level:.3f} meV nm")
print(f"alpha = {a4:.3f} meV nm = {a4/100:.4f} eV Angstrom")
print(f"axial mass m*/m0 = {1/inv_mass:.4f}; spin-orbit length 1/k_so = {1/k_so:.1f} nm")
print(f"spin-orbit energy = {a4**2/(4*HB*inv_mass):.4f} meV")
for s in (0.0, 25.0, 100.0):
    r = subbands(R, s)
    print(f"strain {s:.0f} meV: Delta {r[0]:.3f} meV, slope {r[3]:.2f} nm^2")
print("-- split-off energy varied, six bands, strained --")
for so, sl in so_scan:
    print(f"split-off {so:.0f} meV: slope {sl:.4f} nm^2")
print("-- direct gap varied at fixed hole masses, eight bands --")
for f, s8, conv in gap_scan:
    print(f"gap {f*gap/1e3:.1f} eV: slope {s8:.4f}, P^2/(3 Eg^2) {conv:.4f} nm^2")
print(f"six-band limit {slope6:.4f} nm^2; remainder ratio 9 eV/18 eV = {rest[1]/rest[2]:.3f}")
print(f"alpha at example field: six bands {a6:.3f}, eight bands {a8:.3f} meV nm")
print("-- further neglected effects --")
print(f"cubic anisotropy, wire [001], field [100]: slope {slope_cubic:.3f} nm^2")
print(f"leakage length {leak:.3f} nm at offset {offset:.0f} meV; slope for a hard wall at R + this length, not a finite barrier: {slope_leak:.3f} nm^2")
print(f"kT at {temperature} K = {kT:.4f} meV; exp(-Delta/kT) = {np.exp(-D/kT):.1e}")
print(f"kT at 300 K = {kT*300/temperature:.2f} meV")
print(f"drop across core {2*R*eE:.1f} meV; indirect gap {indirect_gap:.0f} meV (rough)")
print(f"field / rough breakdown field ({breakdown} MV/cm) = {field_MV/breakdown:.2f}")
print("all good")
```

Printed output:

```
inputs: gamma1 13.0, gamma2 4.25, gamma3 5.5, gamma_s 5.00
inputs: R 10.0 nm, strain splitting 50.0 meV, field 0.01 MV/cm
inputs: split-off 300.0 meV, direct gap 900.0 meV, Ep 26.0 eV
hbar^2/(2 m0) = 38.100 meV nm^2; force eE = 1.00 meV/nm
-- no strain, four bands --
roots: g x = 3.7868, e x = 3.8317; q = 0.3612
E_g = 16.390 meV, E_e = 16.781 meV, Delta = 0.3913 meV
C = 53.96 meV nm (Bessel 53.96), U = 1.520 nm (Bessel 1.520)
in units: Delta 0.514 hbar^2/(m0 R^2), C 7.082 hbar^2/(m0 R), U 0.1520 R
slope alpha/(eE) = 415.0 nm^2 = 4.150 R^2; first-term share 1.0103
slope ratio for doubled R = 4.000
field where 2eEU = Delta: 0.00129 MV/cm
alpha there: 38.28 meV nm; two-level law 38.16 meV nm
slope with split-off band, no strain = 145.68 nm^2
-- strained example, four bands --
E_g = -8.065 meV, E_e = 0.938 meV, Delta = 9.004 meV
C = 38.33 meV nm, U = 1.934 nm, first-term share 1.1441
2CU/Delta = 16.465 nm^2; full slope = 14.391 nm^2
field 0.001 MV/cm: alpha 1.439, linear law 1.439 meV nm
field 0.01 MV/cm: alpha 13.893, linear law 14.391 meV nm
field 0.03 MV/cm: alpha 34.023, linear law 43.174 meV nm
two-level saturating law at the example field: 15.129 meV nm
alpha = 13.893 meV nm = 0.1389 eV Angstrom
axial mass m*/m0 = 0.0700; spin-orbit length 1/k_so = 78.4 nm
spin-orbit energy = 0.0886 meV
strain 0 meV: Delta 0.391 meV, slope 415.00 nm^2
strain 25 meV: Delta 5.354 meV, slope 27.32 nm^2
strain 100 meV: Delta 13.787 meV, slope 7.45 nm^2
-- split-off energy varied, six bands, strained --
split-off 0 meV: slope 0.0000 nm^2
split-off 30 meV: slope 4.0936 nm^2
split-off 300 meV: slope 12.5747 nm^2
split-off 3000 meV: slope 14.2088 nm^2
split-off 1000000 meV: slope 14.3906 nm^2
-- direct gap varied at fixed hole masses, eight bands --
gap 0.9 eV: slope 12.4535, P^2/(3 Eg^2) 0.4077 nm^2
gap 9.0 eV: slope 12.5633, P^2/(3 Eg^2) 0.0408 nm^2
gap 18.0 eV: slope 12.5690, P^2/(3 Eg^2) 0.0204 nm^2
six-band limit 12.5747 nm^2; remainder ratio 9 eV/18 eV = 2.007
alpha at example field: six bands 12.029, eight bands 11.887 meV nm
-- further neglected effects --
cubic anisotropy, wire [001], field [100]: slope 13.189 nm^2
leakage length 0.781 nm at offset 500 meV; slope for a hard wall at R + this length, not a finite barrier: 14.519 nm^2
kT at 4.0 K = 0.3447 meV; exp(-Delta/kT) = 4.5e-12
kT at 300 K = 25.85 meV
drop across core 20.0 meV; indirect gap 660 meV (rough)
field / rough breakdown field (0.1 MV/cm) = 0.10
all good
```
